**Gaussian-process dimer potential with and without a ZBL baseline**

The program compares two squared-exponential Gaussian processes for the B–N interaction energy V(R), where R is the separation and C = Z1 Z2 e²/(4πε0) is the required limit of R·V. One learns V; the other learns V minus the ZBL screened-Coulomb energy, which is then added back. Training uses twelve Hartree–Fock energies between 0.80 and 1.90 Å. The program asserts that both models interpolate held-out points to within 0.2 eV, that their Gaussian-process means obey the derived bound, and that R·V tends to zero without the baseline and to C with it for several kernel settings. It also asserts agreement of the Gaussian process with an explicit feature regression, of the short-range Hartree–Fock energy with the united-atom limit, and of the scattering integral with Rutherford's formula. At 0.10 Å the output shows errors relative to Hartree–Fock of −91.5% without the baseline and −4.7% with it. For a 5 keV boron ion on nitrogen, the plain model's barrier of 249 eV lies far below the 2800 eV collision energy, while the baseline model turns the ion back at 0.099 Å. The reported error bars fail to cover the short-range error in both models.

## Program and output

```python
"""
Result under test: a squared-exponential Gaussian process (GP) trained on a
dimer energy V(R) stays finite at R = 0, whereas the same GP trained on
V - V_ZBL, with V_ZBL added back, keeps R*V -> C = Z1*Z2*e^2/(4 pi eps0).
R: distance (angstrom); V: energy relative to free atoms (eV);
s, L, n: kernel amplitude, kernel length, noise standard deviation;
ZBL: universal screened-Coulomb function with screening length a.
Reference energies: all-electron Hartree-Fock for the B-N singlet.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import block_diag, cho_factor, cho_solve, eigh
from scipy.optimize import brentq, minimize
from pyscf import gto, scf, mp

HARTREE = const.physical_constants["Hartree energy in eV"][0]
BOHR = const.physical_constants["Bohr radius"][0] * 1e10
KE2 = const.e / (4 * np.pi * const.epsilon_0) * 1e10   # eV angstrom
Z1, Z2 = 5, 7
C = Z1 * Z2 * KE2

# ---------------- Hartree-Fock reference ----------------


def primitives(element, level):
    """Uncontracted basis with two extra tight p functions."""
    exponents = {}
    for shell in gto.basis.load(level, element):
        for row in shell[1:]:
            exponents.setdefault(shell[0], set()).add(float(row[0]))
    exponents[1] |= {30.0, 100.0}
    return [[l, [x, 1.0]] for l in sorted(exponents)
            for x in sorted(exponents[l], reverse=True)]


def spherical_average(mol, density):
    """Rotationally averaged atomic density matrix, used as a first guess."""
    loc = mol.ao_loc_nr()
    averaged = np.zeros_like(density)
    for i in range(mol.nbas):
        for j in range(mol.nbas):
            if mol.bas_angular(i) == mol.bas_angular(j):
                rows, cols = slice(loc[i], loc[i + 1]), slice(loc[j], loc[j + 1])
                block = density[rows, cols]
                averaged[rows, cols] = np.eye(len(block)) * np.trace(block) / len(block)
    return averaged


def free_atom(element, spin, level):
    mol = gto.M(atom=[(element, (0, 0, 0))], spin=spin, verbose=0,
                basis={element: primitives(element, level)})
    mf = scf.UHF(mol)
    mf.chkfile = None
    mf.max_cycle = 200
    mf.kernel()
    assert mf.converged
    dm = np.asarray(mf.make_rdm1())
    return mf, spherical_average(mol, dm[0] + dm[1])


atoms = {lev: (free_atom("B", 1, lev), free_atom("N", 3, lev))
         for lev in ("cc-pvdz", "cc-pvtz")}


def dimer(R, level="cc-pvdz"):
    """Singlet with 4 sigma and 2 pi doubly occupied orbitals."""
    mol = gto.M(atom=[("B", (0, 0, 0)), ("N", (0, 0, float(R)))], verbose=0,
                unit="Angstrom",
                basis={x: primitives(x, level) for x in ("B", "N")})
    abs_m = []
    for shell in range(mol.nbas):
        l = mol.bas_angular(shell)
        abs_m += [1, 1, 0] if l == 1 else [abs(m) for m in range(-l, l + 1)]
    abs_m = np.array(abs_m)

    def solve_blocks(fock, overlap, *args, **kwargs):
        energies, orbitals = [], []
        for m in range(abs_m.max() + 1):
            idx = np.where(abs_m == m)[0]
            w, t = eigh(overlap[np.ix_(idx, idx)])
            x = t[:, w > 1e-6] / np.sqrt(w[w > 1e-6])
            e, c = eigh(x.T @ fock[np.ix_(idx, idx)] @ x)
            full = np.zeros((len(abs_m), len(e)))
            full[idx] = x @ c
            energies.append(e)
            orbitals.append(full)
        e, c = np.concatenate(energies), np.hstack(orbitals)
        order = np.argsort(e, kind="stable")
        return e[order], c[:, order]

    mf = scf.RHF(mol)

    def occupy(mo_energy=None, mo_coeff=None):
        e = mf.mo_energy if mo_energy is None else mo_energy
        c = mf.mo_coeff if mo_coeff is None else mo_coeff
        total = (c**2).sum(0)
        occ = np.zeros(len(e))
        for m, count in ((0, 4), (1, 2)):
            members = np.where((c[abs_m == m]**2).sum(0) > 0.5 * total)[0]
            occ[members[np.argsort(e[members])[:count]]] = 2.0
        return occ

    mf.eig, mf.get_occ, mf.chkfile = solve_blocks, occupy, None
    mf.conv_tol, mf.max_cycle = 1e-8, 150
    guess = block_diag(atoms[level][0][1], atoms[level][1][1])
    mf.kernel(guess)
    if not mf.converged:
        mf.level_shift = 0.3
        mf.max_cycle = 400
        mf.kernel(guess)
    assert mf.converged, R
    return mf


def interaction(mf, level="cc-pvdz"):
    return HARTREE * (mf.e_tot - sum(a[0].e_tot for a in atoms[level]))


R_train = np.linspace(0.8, 1.9, 12)
train_runs = [dimer(r) for r in R_train]
V_train = np.array([interaction(m) for m in train_runs])
gap = min(m.mo_energy[m.mo_occ == 0].min() - m.mo_energy[m.mo_occ > 0].max()
          for m in train_runs) * HARTREE
R_inside = np.array([0.85, 1.25, 1.65])
V_inside = np.array([interaction(dimer(r)) for r in R_inside])
R_short = np.array([0.01, 0.05, 0.10, 0.20, 0.30, 0.50, 0.70])
short_runs = [dimer(r) for r in R_short]
V_short = np.array([interaction(m) for m in short_runs])

# united atom (Mg) in its own even-tempered basis
mg_basis = ([[0, [0.03 * 2.5**k, 1.0]] for k in range(15)]
            + [[1, [0.1 * 2.6**k, 1.0]] for k in range(8)])
mg = scf.RHF(gto.M(atom=[("Mg", (0, 0, 0))], basis={"Mg": mg_basis}, verbose=0))
mg.chkfile = None
mg.kernel()
assert mg.converged
united_constant = interaction(mg)
reference_constant = V_short[0] - C / R_short[0]
assert abs(reference_constant / united_constant - 1) < 0.05

# ---------------- screened-Coulomb baseline ----------------
c_zbl = np.array([0.18175, 0.50986, 0.28022, 0.02817])
d_zbl = np.array([3.19980, 0.94229, 0.40290, 0.20162])
a_zbl = 0.88534 * BOHR / (Z1**0.23 + Z2**0.23)
assert abs(c_zbl.sum() - 1) < 1e-12


def zbl(R):
    R = np.asarray(R, float)
    return C / R * (c_zbl * np.exp(-R[..., None] * d_zbl / a_zbl)).sum(-1)


# ---------------- Gaussian process ----------------
NOISE = 0.02


def kernel(x, y, s, L):
    return s**2 * np.exp(-0.5 * (np.asarray(x)[..., None] - y)**2 / L**2)


class GP:
    def __init__(self, y, s=None, L=None):
        self.y = y
        if s is None:
            box = [(0.0, np.log(1e4)), (np.log(0.1), np.log(2.0))]
            grid = [(p, q) for p in np.linspace(*box[0], 25)
                    for q in np.linspace(*box[1], 25)]
            start = min(grid, key=self.cost)
            fit = minimize(self.cost, start, method="Nelder-Mead", bounds=box)
            s, L = np.exp(fit.x)
        self.s, self.L = s, L
        self.factor = self.factorize(s, L)
        self.alpha = cho_solve(self.factor, y)
        self.bound = s * np.sqrt(y @ self.alpha)

    def factorize(self, s, L):
        K = kernel(R_train, R_train, s, L)
        return cho_factor(K + NOISE**2 * np.eye(len(K)), lower=True)

    def cost(self, logs):
        """Negative log marginal likelihood without its constant."""
        f = self.factorize(*np.exp(logs))
        return 0.5 * self.y @ cho_solve(f, self.y) + np.log(np.diag(f[0])).sum()

    def mean(self, R):
        return kernel(R, R_train, self.s, self.L) @ self.alpha

    def std(self, R):
        k = kernel(R, R_train, self.s, self.L)
        return np.sqrt(max(self.s**2 - k @ cho_solve(self.factor, k), 0.0))


plain = GP(V_train)
resid = GP(V_train - zbl(R_train))
scaled = GP(R_train * V_train)


def V_base(R):
    return zbl(R) + resid.mean(R)


# GP mean against Bayesian linear regression in explicit kernel features
s0, L0 = 50.0, 0.5


def features(R):
    x = (np.atleast_1d(R) - 1.35) / L0
    columns = [np.exp(-x**2 / 2)]
    for j in range(1, 70):
        columns.append(columns[-1] * x / np.sqrt(j))
    return s0 * np.array(columns).T


phi = features(R_train)
design = np.vstack([phi / NOISE, np.eye(phi.shape[1])])
target = np.concatenate([V_train / NOISE, np.zeros(phi.shape[1])])
weights = np.linalg.lstsq(design, target, rcond=None)[0]
probe = np.array([0.1, 0.5, 1.13, 2.2])
feature_difference = np.abs(features(probe) @ weights
                            - GP(V_train, s0, L0).mean(probe)).max()
assert feature_difference < 1e-3

# interpolation quality, boundedness and short-range limits
err_in_plain = np.abs(plain.mean(R_inside) - V_inside).max()
err_in_base = np.abs(V_base(R_inside) - V_inside).max()
assert err_in_plain < 0.2 and err_in_base < 0.2
scan = np.linspace(0, 4, 4001)
for model in (plain, resid):
    assert np.abs(model.mean(scan)).max() <= model.bound * (1 + 1e-6)
    assert all(model.std(r) <= model.s * (1 + 1e-9) for r in scan[::100])
tiny = 1e-6
for s, L in ((plain.s, plain.L), (20, 0.2), (50, 0.5), (200, 1.0)):
    assert abs(tiny * GP(V_train, s, L).mean(tiny)) / C < 1e-3
    corrected = zbl(tiny) + GP(V_train - zbl(R_train), s, L).mean(tiny)
    assert abs(tiny * corrected / C - 1) < 1e-3
base_constant = resid.mean(0.0) - C * (c_zbl * d_zbl).sum() / a_zbl
assert abs(V_base(tiny) - C / tiny - base_constant) < 0.1
P_short, B_short = plain.mean(R_short), V_base(R_short)
rel_plain, rel_base = P_short / V_short - 1, B_short / V_short - 1
assert abs(rel_base[0]) < 0.05 and abs(rel_plain[0]) > 0.5
assert abs(rel_base[2]) < 0.5 * abs(rel_plain[2])
assert abs(P_short[0] - V_short[0]) > 3 * plain.std(R_short[0])
pole_ratio = scaled.mean(0.0) / C
assert abs(pole_ratio - 1) > 0.1

# ---------------- collision of a boron ion with nitrogen ----------------
E_lab, m_B, m_N, b = 5000.0, 11.0, 14.0, 0.10
E_cm = E_lab * m_N / (m_B + m_N)
barrier = plain.mean(np.linspace(0, R_train[0], 2001)).max()
assert barrier < E_cm
R_turn = brentq(lambda r: float(V_base(r)) - E_cm, 1e-3, 0.8)
V_turn = interaction(dimer(R_turn))
assert abs(V_turn - E_cm) < abs(V_turn - plain.mean(R_turn))


def deflection(V):
    """Centre-of-mass scattering angle in degrees at impact parameter b."""
    def radial(r):
        return 1 - V(r) / E_cm - b**2 / r**2
    grid = np.geomspace(10, 1e-3, 4000)
    first = np.argmax(radial(grid) < 0)
    r0 = brentq(lambda r: float(radial(r)), grid[first], grid[first - 1],
                xtol=1e-15, rtol=1e-14)
    x, w = np.polynomial.legendre.leggauss(120)
    q, w = (x + 1) / 2, w / 2
    integral = (w * 2 * q / np.sqrt(radial(r0 / (1 - q**2)))).sum()
    return np.degrees(np.pi - 2 * b / r0 * integral)


rutherford = np.degrees(2 * np.arctan(C / (2 * E_cm * b)))
assert abs(deflection(lambda r: C / r) - rutherford) < 0.01
angle_plain, angle_base = deflection(plain.mean), deflection(V_base)
assert abs(angle_plain) < 0.5 * angle_base

# ---------------- neglected effects ----------------
V_large_basis = interaction(dimer(0.10, "cc-pvtz"), "cc-pvtz")
basis_shift = V_large_basis - V_short[2]
assert abs(basis_shift) < 0.05 * V_short[2]
corr = mp.MP2(short_runs[4]).kernel()[0]
corr -= sum(mp.MP2(a[0]).kernel()[0] for a in atoms["cc-pvdz"])
speed = np.sqrt(2 * E_lab * const.e / (m_B * const.atomic_mass))
speed_ratio = speed / (const.alpha * const.c)
stopping = (8 * np.pi * KE2 * BOHR * Z1**(1 / 6) * Z1 * Z2
            / (Z1**(2 / 3) + Z2**(2 / 3))**1.5 * speed_ratio)
atom_density = 0.17
mu = m_B * m_N / (m_B + m_N) * const.atomic_mass
wavelength = const.h / np.sqrt(2 * mu * E_cm * const.e) * 1e10
nuclear_sum = 1.2e-5 * (m_B**(1 / 3) + m_N**(1 / 3))

# ---------------- output ----------------
print(f"Coulomb strength C = {C:.3f} eV A; ZBL length a = {a_zbl:.5f} A")
print(f"GP noise n = {NOISE} eV; smallest orbital gap in training = {gap:.2f} eV")
print("Training: R (A), V Hartree-Fock (eV), V_ZBL (eV)")
for r, v, z in zip(R_train, V_train, zbl(R_train)):
    print(f"  {r:.2f} {v:10.3f} {z:10.3f}")
for name, g, unit in (("plain", plain, "eV"), ("residual", resid, "eV"),
                      ("R*V", scaled, "eV A")):
    print(f"GP {name}: s = {g.s:.2f} {unit}, L = {g.L:.4f} A, "
          f"bound = {g.bound:.1f} {unit}")
print(f"Largest held-out error inside range: plain {err_in_plain:.4f} eV, "
      f"baseline {err_in_base:.4f} eV")
print(f"Feature regression minus GP, largest: {feature_difference:.1e} eV")
print("Below range: R (A), V_HF, V_plain, V_base (eV), rel. errors (%)")
for row in zip(R_short, V_short, P_short, B_short, 100 * rel_plain, 100 * rel_base):
    print("  %.2f %10.2f %9.2f %10.2f %8.2f %8.2f" % row)
print("Posterior std (eV) at R = 0.01, 0.10, 0.50 A:")
for name, g in (("plain", plain), ("baseline", resid)):
    print(f"  {name}: " + ", ".join(f"{g.std(r):.2f}" for r in (0.01, 0.10, 0.50)))
print(f"Value at R = 0: V_plain = {plain.mean(0.0):.2f} eV, "
      f"residual GP = {resid.mean(0.0):.2f} eV")
print(f"R*V/C at R = 1e-6 A: plain {tiny * plain.mean(tiny) / C:.2e}, "
      f"baseline {tiny * V_base(tiny) / C:.6f}")
print(f"Constant below pole: united atom {united_constant:.1f} eV, "
      f"baseline model {base_constant:.1f} eV")
print(f"V_HF - C/R at R = 0.01 A: {reference_constant:.1f} eV")
print(f"GP on R*V: pole strength / C = {pole_ratio:.4f}")
print(f"B ion {E_lab:.0f} eV, masses {m_B:.0f} and {m_N:.0f} u: E_cm = {E_cm:.1f} eV")
print(f"Highest plain-GP barrier for R < 0.8 A: {barrier:.2f} eV")
print(f"Baseline turning point: {R_turn:.5f} A; V_HF there: {V_turn:.1f} eV")
print(f"Deflection at b = {b:.2f} A: plain {angle_plain:.2f} deg, "
      f"baseline {angle_base:.2f} deg")
print(f"Rutherford deflection at same b: {rutherford:.2f} deg")
print(f"Triple-zeta minus double-zeta V at 0.10 A: {basis_shift:.2f} eV")
print(f"MP2 correlation part of V at 0.30 A: {corr * HARTREE:.2f} eV")
print(f"Ion speed / Bohr speed: {speed_ratio:.4f}")
print(f"Electronic stopping: {stopping:.2f} eV A^2 per atom, "
      f"{stopping * atom_density:.2f} eV/A at {atom_density} atoms/A^3")
print(f"ZBL energy of a neighbour at 1.6 A: {float(zbl(1.6)):.2f} eV")
print(f"de Broglie wavelength: {wavelength:.2e} A; "
      f"sum of nuclear radii: {nuclear_sum:.2e} A")
print("all assertions hold")
```

Running it gives:

```
Coulomb strength C = 503.988 eV A; ZBL length a = 0.15552 A
GP noise n = 0.02 eV; smallest orbital gap in training = 8.63 eV
Training: R (A), V Hartree-Fock (eV), V_ZBL (eV)
  0.80     22.160     31.032
  0.90     10.621     21.378
  1.00      4.537     15.072
  1.10      1.708     10.827
  1.20      0.776      7.901
  1.30      0.889      5.844
  1.40      1.479      4.372
  1.50      2.186      3.306
  1.60      2.863      2.523
  1.70      3.478      1.943
  1.80      4.034      1.508
  1.90      4.537      1.179
GP plain: s = 108.44 eV, L = 0.4855 A, bound = 356.2 eV
GP residual: s = 7.88 eV, L = 0.3296 A, bound = 25.5 eV
GP R*V: s = 230.99 eV A, L = 1.0538 A, bound = 744.7 eV A
Largest held-out error inside range: plain 0.0432 eV, baseline 0.0406 eV
Feature regression minus GP, largest: 1.1e-08 eV
Below range: R (A), V_HF, V_plain, V_base (eV), rel. errors (%)
  0.01   47167.09    248.12   46810.81   -99.47    -0.76
  0.05    7377.66    248.60    7205.15   -96.63    -2.34
  0.10    2877.68    245.16    2741.85   -91.48    -4.72
  0.20     902.72    225.33     876.14   -75.04    -2.94
  0.30     383.36    191.44     400.38   -50.06     4.44
  0.50     116.60    107.16     124.10    -8.10     6.43
  0.70      42.33     41.42      41.74    -2.15    -1.39
Posterior std (eV) at R = 0.01, 0.10, 0.50 A:
  plain: 57.73, 44.46, 4.46
  baseline: 7.59, 7.18, 2.01
Value at R = 0: V_plain = 247.55 eV, residual GP = 5.34 eV
R*V/C at R = 1e-6 A: plain 4.91e-07, baseline 0.999992
Constant below pole: united atom -3283.5 eV, baseline model -3820.5 eV
V_HF - C/R at R = 0.01 A: -3231.7 eV
GP on R*V: pole strength / C = 0.4571
B ion 5000 eV, masses 11 and 14 u: E_cm = 2800.0 eV
Highest plain-GP barrier for R < 0.8 A: 248.76 eV
Baseline turning point: 0.09861 A; V_HF there: 2937.0 eV
Deflection at b = 0.10 A: plain 1.70 deg, baseline 54.35 deg
Rutherford deflection at same b: 83.97 deg
Triple-zeta minus double-zeta V at 0.10 A: -0.69 eV
MP2 correlation part of V at 0.30 A: -1.75 eV
Ion speed / Bohr speed: 0.1354
Electronic stopping: 70.25 eV A^2 per atom, 11.94 eV/A at 0.17 atoms/A^3
ZBL energy of a neighbour at 1.6 A: 2.52 eV
de Broglie wavelength: 2.19e-03 A; sum of nuclear radii: 5.56e-05 A
all assertions hold
```
